# Zero-Point Expansion of a Crystal Containing Hydrogen: test program

```python
"""Zero-point expansion of a crystal containing hydrogen.

Result under test: minimising static energy + hydrogen zero-point energy gives
    V - V0 = gamma * E_zp / B      (leading order, volume per formula unit)
V0: static volume with hydrogen clamped; B: bulk modulus; E_zp: zero-point
energy per formula unit; gamma = -d ln(omega)/d ln(V).
delta = (V-V0)/V0 and epsilon = gamma*E_zp/(B*V0) are dimensionless.
Internal units: eV, angstrom; material parameters are rough round values in
the regime of palladium monohydride. The 60 meV hydrogen quantum is harmonic;
the first excitation in the model cage is about 73 meV, against roughly 56 meV
measured in the hydride, so the cage is stiffer than the real crystal.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

EV = sc.e
V0 = 17.0                      # cubic angstrom per formula unit
B_GPA = 180.0
B = B_GPA * 1e9 * 1e-30 / EV   # eV per cubic angstrom
B_PRIME = 5.5
HW = 0.060                     # eV, each of three hydrogen modes
POWER = 10                     # metal-hydrogen repulsion ~ distance**(-POWER)
T_USE = 300.0                  # K
DEBYE_T, GAMMA_METAL = 270.0, 2.2
POISSON = 0.39
M_H = sc.m_p
M_D = sc.physical_constants["deuteron mass"][0]
KB = sc.k / EV


def kinetic_constant(mass):
    """hbar^2/(2 mass) in eV angstrom^2."""
    return sc.hbar**2 / (2 * mass) / EV * 1e20


def static_quadratic(d):
    """Static energy divided by B*V0."""
    return 0.5 * d**2


def static_birch(d, b_prime):
    """Birch-Murnaghan static energy divided by B*V0."""
    s = np.expm1(-2 * np.log1p(d) / 3)
    return 9 / 16 * (b_prime * s**3 + s**2 * (2 - 4 * s))


def minimum(energy, low=-0.05, high=0.10):
    res = minimize_scalar(energy, bounds=(low, high), method="bounded",
                          options={"xatol": 1e-12})
    assert res.success
    return res.x


def relaxed(eps, gamma, static):
    """Minimise static energy plus power-law zero-point energy."""
    return minimum(lambda d: static(d)
                   + eps / gamma * np.expm1(-gamma * np.log1p(d)))


# ---- leading law and second-order coefficient, by direct minimisation
def second_order(gamma, static, eps=0.005):
    c = [(relaxed(e, gamma, static) - e) / e**2 for e in (eps, eps / 2)]
    return 2 * c[1] - c[0]


for g in (1.0, 2.0, 3.0):
    assert abs(relaxed(1e-4, g, static_quadratic) / 1e-4 - 1) < 1e-3
    assert abs(second_order(g, static_quadratic) + (g + 1)) < 0.02
    for bp in (3.0, B_PRIME):
        found = second_order(g, lambda d: static_birch(d, bp))
        assert abs(found - ((bp + 1) / 2 - (g + 1))) < 0.02

# ---- convexity of the quadratic model over a wide volume range
x = np.linspace(0.5, 2.0, 400)
assert np.all(np.diff(0.5 * (x - 1)**2 + 0.005 * x**-2.0, 2) > 0)

# ---- modes with different gamma_i: expansion from the sum
mode_e = np.array([0.020, 0.030, 0.045]) * 0.01
mode_g = np.array([0.8, 2.5, -0.6])
d_modes = minimum(lambda d: static_quadratic(d) + np.sum(
    mode_e * np.expm1(-mode_g * np.log1p(d))) / (B * V0))
assert abs(d_modes * B * V0 / np.sum(mode_g * mode_e) - 1) < 2e-3

# ---- microscopic cage: octahedral site of an fcc metal
SITES = [s * np.eye(3)[i] for i in range(3) for s in (1, -1)]
SITES += [np.array([a, b, c]) for a in (1, -1) for b in (1, -1) for c in (1, -1)]


def half_lattice(volume):
    return (4 * volume)**(1 / 3) / 2


def cage(px, py, pz, r):
    """Repulsion of unit strength from 14 metal atoms."""
    return sum(((px - r * s[0])**2 + (py - r * s[1])**2
                + (pz - r * s[2])**2)**(-POWER / 2) for s in SITES)


def curvature(volume):
    r = half_lattice(volume)
    h = 1e-3 * r
    return (cage(h, 0, 0, r) - 2 * cage(0, 0, 0, r) + cage(-h, 0, 0, r)) / h**2


gamma_cage = -0.5 * (np.log(curvature(V0 * np.exp(0.01)))
                     - np.log(curvature(V0 * np.exp(-0.01)))) / 0.02
GAMMA = (POWER + 2) / 6
assert abs(gamma_cage - GAMMA) < 1e-5
STRENGTH = HW**2 / (2 * kinetic_constant(M_H)) / curvature(V0)


def zero_point(volume, mass, points=9, closed=True):
    """Ground-state energy above the cage centre; even states in 3D."""
    r = half_lattice(volume)
    kin = kinetic_constant(mass)
    width = np.sqrt(kin / (HW * np.sqrt(M_H / mass)))
    half = min(r / 2, 6 * width)
    j = np.arange(points) + 0.5
    n = np.arange(points) + (0.5 if closed else 0.0)
    c = np.sqrt(2 / points) * np.cos(np.pi * np.outer(n, j) / points)
    if not closed:
        c[0] /= np.sqrt(2)
    t = c.T @ np.diag(kin * (np.pi * n / half)**2) @ c
    one = np.eye(points)
    px, py, pz = np.meshgrid(*(3 * [j * half / points]), indexing="ij")
    pot = STRENGTH * (cage(px, py, pz, r) - cage(0, 0, 0, r))
    ham = (np.kron(np.kron(t, one), one) + np.kron(np.kron(one, t), one)
           + np.kron(np.kron(one, one), t) + np.diag(pot.ravel()))
    return eigh(ham, eigvals_only=True, subset_by_index=[0, 0])[0]


# harmonic limit for a very heavy nucleus, and grid convergence
heavy = 1e4
assert abs(zero_point(V0, heavy * M_H) / (1.5 * HW / np.sqrt(heavy)) - 1) < 3e-3
e_full_h = zero_point(V0, M_H)
assert abs(zero_point(V0, M_H, points=11) - e_full_h) < 2e-4
leak = abs(zero_point(V0, M_H, closed=False) - e_full_h)
assert leak < 1e-3


def full_expansion(mass):
    """Minimise Birch-Murnaghan energy plus the full quantum energy."""
    grid = np.linspace(-0.01, 0.03, 7)
    fit = np.polynomial.Polynomial.fit(
        grid, [zero_point(V0 * (1 + d), mass) for d in grid], 4)
    d_min = minimum(lambda d: static_birch(d, B_PRIME) + fit(d) / (B * V0),
                    -0.01, 0.03)
    h = 0.002
    force = -(zero_point(V0 * (1 + h), mass)
              - zero_point(V0 * (1 - h), mass)) / (2 * h)
    assert abs(d_min * B * V0 / force - 1) < 0.02
    return d_min, force


d_full_h, force_h = full_expansion(M_H)
d_full_d, force_d = full_expansion(M_D)
e_full_d = zero_point(V0, M_D)

# ---- worked example: harmonic leading law
e_h = 1.5 * HW
mass_factor = np.sqrt(M_H / M_D)
e_d = e_h * mass_factor
dv_h, dv_d = GAMMA * e_h / B, GAMMA * e_d / B
eps_h = dv_h / V0
d_quad = relaxed(eps_h, GAMMA, static_quadratic)
d_birch = relaxed(eps_h, GAMMA, lambda d: static_birch(d, B_PRIME))
a0 = 2 * half_lattice(V0)
a_h, a_d = 2 * half_lattice(V0 + dv_h), 2 * half_lattice(V0 + dv_d)


# ---- temperature: explicit level sums for one oscillator
def free_and_mean(hw, temp):
    levels = hw * (np.arange(400) + 0.5)
    w = np.exp(-(levels - levels[0]) / (KB * temp))
    return levels[0] - KB * temp * np.log(w.sum()), (levels * w).sum() / w.sum()


h = 1e-4
slope = -(free_and_mean(HW * np.exp(-GAMMA * h), T_USE)[0]
          - free_and_mean(HW * np.exp(GAMMA * h), T_USE)[0]) / (2 * h)
u_mode = free_and_mean(HW, T_USE)[1]
assert abs(slope / (GAMMA * u_mode) - 1) < 1e-5
u_h = 3 * u_mode


# ---- metal vibrations: Debye spectrum, 3 modes per metal atom
def debye_free(theta):
    return quad(lambda y: 9 * y**2 * (KB * theta * y / 2 + KB * T_USE
                * np.log(-np.expm1(-theta * y / T_USE))), 0, 1)[0]


def debye_mean(theta):
    return quad(lambda y: 9 * y**3 * KB * theta * (0.5
                + 1 / np.expm1(theta * y / T_USE)), 0, 1)[0]


metal_zp = 9 / 8 * KB * DEBYE_T
metal_u = debye_mean(DEBYE_T)
h = 1e-3
slope = -(debye_free(DEBYE_T * np.exp(-GAMMA_METAL * h))
          - debye_free(DEBYE_T * np.exp(GAMMA_METAL * h))) / (2 * h)
assert abs(slope / (GAMMA_METAL * metal_u) - 1) < 1e-4

# ---- film clamped in its plane: isotropic Hooke law
young = 3 * B * (1 - 2 * POISSON)
compliance = ((1 + POISSON) * np.eye(3) - POISSON * np.ones((3, 3))) / young
pressure = GAMMA * e_h / V0
free_strain = (compliance @ np.full(3, pressure)).sum()
film_strain = pressure / np.linalg.inv(compliance)[2, 2]
assert abs(free_strain / eps_h - 1) < 1e-10
film_ratio = film_strain / free_strain
assert abs(film_ratio - (1 + POISSON) / (3 * (1 - POISSON))) < 1e-10


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough, palladium monohydride regime)")
show("static volume V0 per formula unit", V0, "A^3", ".1f")
show("bulk modulus B", B_GPA, "GPa", ".0f")
show("B in atomic-scale units", B, "eV/A^3")
show("pressure derivative B'", B_PRIME, "", ".1f")
show("harmonic hydrogen quantum hbar*omega, three modes", HW * 1e3, "meV", ".1f")
show("gamma from numerical cage curvature", gamma_cage)
print("LEADING LAW, HARMONIC")
show("E_zp hydrogen", e_h * 1e3, "meV", ".2f")
show("zero-point pressure gamma*E_zp/V0", pressure * EV * 1e21, "GPa", ".3f")
show("expansion gamma*E_zp/B, hydrogen", dv_h, "A^3")
show("fractional expansion epsilon, hydrogen", eps_h * 100, "%")
show("static lattice parameter", a0, "A")
show("lattice parameter increase, hydrogen", a_h - a0, "A", ".5f")
show("sqrt(proton mass/deuteron mass)", mass_factor, "", ".5f")
show("E_zp deuterium", e_d * 1e3, "meV", ".2f")
show("expansion, deuterium", dv_d, "A^3")
show("hydride minus deuteride volume", dv_h - dv_d, "A^3")
show("hydride minus deuteride lattice parameter", a_h - a_d, "A", ".5f")
print("BEYOND LEADING ORDER")
show("minimum, quadratic static energy", d_quad * 100, "%")
show("minimum, Birch-Murnaghan static energy", d_birch * 100, "%")
show("second-order coefficient, quadratic, minimised",
     second_order(GAMMA, static_quadratic), "", ".3f")
show("second-order coefficient, Birch-Murnaghan, minimised",
     second_order(GAMMA, lambda d: static_birch(d, B_PRIME)), "", ".3f")
print("FULL QUANTUM MOTION IN MODEL CAGE")
show("E_zp hydrogen, full", e_full_h * 1e3, "meV", ".2f")
show("E_zp deuterium, full", e_full_d * 1e3, "meV", ".2f")
show("-V dE_zp/dV hydrogen, full", force_h * 1e3, "meV", ".2f")
show("gamma*E_zp hydrogen, harmonic", GAMMA * e_h * 1e3, "meV", ".2f")
show("effective gamma hydrogen, full", force_h / e_full_h, "", ".3f")
show("expansion hydrogen, full minimisation", d_full_h * V0, "A^3")
show("expansion deuterium, full minimisation", d_full_d * V0, "A^3")
show("hydride minus deuteride, full", (d_full_h - d_full_d) * V0, "A^3")
show("E_zp change, zero value to zero slope on cube faces, coarse grid", leak * 1e3, "meV", ".1e")
print("OTHER NEGLECTED EFFECTS")
show("temperature of use", T_USE, "K", ".0f")
show("hydrogen vibrational energy at that temperature, harmonic", u_h * 1e3, "meV", ".2f")
show("hydrogen expansion at that temperature, harmonic", GAMMA * u_h / B, "A^3")
show("metal Debye temperature (rough)", DEBYE_T, "K", ".0f")
show("metal gamma (rough)", GAMMA_METAL, "", ".1f")
show("metal zero-point energy", metal_zp * 1e3, "meV", ".2f")
show("metal zero-point expansion", GAMMA_METAL * metal_zp / B, "A^3")
show("metal vibrational energy at temperature of use", metal_u * 1e3, "meV", ".2f")
show("metal expansion at temperature of use", GAMMA_METAL * metal_u / B, "A^3")
show("Poisson ratio (rough)", POISSON, "", ".2f")
show("clamped-film/free volume strain", film_ratio, "", ".3f")
show("clamped-film thickness strain", film_strain * 100, "%")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough, palladium monohydride regime)
static volume V0 per formula unit: 17.0 A^3
bulk modulus B: 180 GPa
B in atomic-scale units: 1.1235 eV/A^3
pressure derivative B': 5.5
harmonic hydrogen quantum hbar*omega, three modes: 60.0 meV
gamma from numerical cage curvature: 2.0000
LEADING LAW, HARMONIC
E_zp hydrogen: 90.00 meV
zero-point pressure gamma*E_zp/V0: 1.696 GPa
expansion gamma*E_zp/B, hydrogen: 0.1602 A^3
fractional expansion epsilon, hydrogen: 0.9425 %
static lattice parameter: 4.0817 A
lattice parameter increase, hydrogen: 0.01278 A
sqrt(proton mass/deuteron mass): 0.70728
E_zp deuterium: 63.66 meV
expansion, deuterium: 0.1133 A^3
hydride minus deuteride volume: 0.0469 A^3
hydride minus deuteride lattice parameter: 0.00373 A
BEYOND LEADING ORDER
minimum, quadratic static energy: 0.9170 %
minimum, Birch-Murnaghan static energy: 0.9447 %
second-order coefficient, quadratic, minimised: -2.999
second-order coefficient, Birch-Murnaghan, minimised: 0.250
FULL QUANTUM MOTION IN MODEL CAGE
E_zp hydrogen, full: 101.09 meV
E_zp deuterium, full: 69.34 meV
-V dE_zp/dV hydrogen, full: 188.60 meV
gamma*E_zp hydrogen, harmonic: 180.00 meV
effective gamma hydrogen, full: 1.866
expansion hydrogen, full minimisation: 0.1684 A^3
expansion deuterium, full minimisation: 0.1174 A^3
hydride minus deuteride, full: 0.0510 A^3
E_zp change, zero value to zero slope on cube faces, coarse grid: 3.9e-08 meV
OTHER NEGLECTED EFFECTS
temperature of use: 300 K
hydrogen vibrational energy at that temperature, harmonic: 109.60 meV
hydrogen expansion at that temperature, harmonic: 0.1951 A^3
metal Debye temperature (rough): 270 K
metal gamma (rough): 2.2
metal zero-point energy: 26.18 meV
metal zero-point expansion: 0.0513 A^3
metal vibrational energy at temperature of use: 80.67 meV
metal expansion at temperature of use: 0.1580 A^3
Poisson ratio (rough): 0.39
clamped-film/free volume strain: 0.760
clamped-film thickness strain: 0.7159 %
done: every assertion held
```
